# Normal strain of an m-plane wurtzite film with unequal mismatch strains

## Question

I am working on thin nitride layers grown on the m-plane, so the c axis lies in the film plane. For c-plane growth I know how to get the normal strain: both in-plane strains are equal, and the free surface gives \(-2C_{13}/C_{33}\) times that strain. On the m-plane the mismatch along a differs from the mismatch along c, and I am told to show that

\[
e_n=-\frac{C_{12}\,e_a+C_{13}\,e_c}{C_{11}} .
\]

I am stuck on three points. Why does \(C_{12}\) go with the a strain and \(C_{13}\) with the c strain? Could the unequal strains also shear the film, which would spoil a formula with normal strains alone? And wurtzite is piezoelectric, so shouldn't the electric field enter? I would also like to know how far to trust the result for a strain of about one percent.

## Answer

**Setting up the strains.** Take \(x\) along the in-plane a axis, \(y\) along the film normal and \(z\) along c. Measure strain from the film's own relaxed lattice, with tension positive:

\[
e_a=\frac{a_s-a_f}{a_f},\qquad e_c=\frac{c_s-c_f}{c_f},
\]

where \(s\) is the substrate and \(f\) the film. The film is coherent, its axes are aligned with those of the substrate, and the substrate is too thick to yield.

Coherence fixes what happens to every vector in the film plane: a unit vector along \(x\) becomes \((1+e_a)\hat x\), and one along \(z\) becomes \((1+e_c)\hat z\). The unit vector along the normal is free to become \(\hat y+\mathbf b\), with \(\mathbf b\) unknown. To first order the strains are therefore

\[
e_{xx}=e_a,\quad e_{zz}=e_c,\quad g_{xz}=0,\quad e_{yy}=b_y\equiv e_n,\quad g_{xy}=b_x,\quad g_{yz}=b_z .
\]

Here \(g_{ij}=2e_{ij}\) is the engineering shear. Three numbers are unknown, and the free surface will supply three equations.

**What the sixfold axis allows.** Your first two points are settled by symmetry. Group the strains by how they respond to a rotation by \(\theta\) about c:

- \(s=e_{xx}+e_{yy}\) and \(e_{zz}\) do not change;
- \(\psi=(e_{xx}-e_{yy})+i\,g_{xy}\) acquires the phase \(e^{2i\theta}\);
- \(\chi=g_{xz}+i\,g_{yz}\) acquires the phase \(e^{i\theta}\).

The elastic energy density is quadratic in strain and must be unchanged at \(\theta=60^\circ\). Products of \(\psi\) or \(\chi\) with \(s\) or \(e_{zz}\) carry a phase of \(120^\circ\) or \(60^\circ\), so they are forbidden. So are \(\psi^2\) (\(240^\circ\)), \(\chi^2\) (\(120^\circ\)), \(\chi\psi\) (\(180^\circ\)) and \(\chi^*\psi\) (\(60^\circ\)). What survives is

\[
W=\tfrac12\left[A s^2+2C_{13}\,s\,e_{zz}+C_{33}e_{zz}^2+B|\psi|^2+C_{44}|\chi|^2\right].
\]

Differentiate with respect to the three strains that involve the normal. Since \(\partial s/\partial e_{yy}=1\) and \(\partial(e_{xx}-e_{yy})/\partial e_{yy}=-1\),

\[
\sigma_{yy}=A(e_{xx}+e_{yy})+C_{13}e_{zz}-B(e_{xx}-e_{yy})
=(A-B)e_{xx}+(A+B)e_{yy}+C_{13}e_{zz},
\]

\[
\sigma_{xy}=B\,g_{xy},\qquad \sigma_{yz}=C_{44}\,g_{yz}.
\]

By definition the coefficient of \(e_{xx}\) is \(C_{12}\) and that of \(e_{yy}\) is \(C_{22}\). The same derivative with respect to \(e_{xx}\) gives \(C_{11}=A+B\), so \(C_{22}=C_{11}\). Also \(B=(C_{11}-C_{12})/2=C_{66}\).

This answers your first point. The a axis and the m normal both lie in the basal plane, so they are coupled by \(C_{12}\). The c axis is perpendicular to that plane and is coupled to the normal by \(C_{13}\).

**Applying the free surface.** A uniform stress satisfies the equilibrium equations inside the film. No force acts on the surface, so \(\sigma_{xy}=\sigma_{yz}=\sigma_{yy}=0\) there, and hence throughout the film away from its edges. The shear equations read

\[
C_{66}\,g_{xy}=0,\qquad C_{44}\,g_{yz}=0 .
\]

Both moduli are positive in a stable crystal, so both shears vanish, however unequal the mismatch strains are. The remaining equation is

\[
C_{12}e_a+C_{11}e_n+C_{13}e_c=0
\quad\Longrightarrow\quad
e_n=-\frac{C_{12}e_a+C_{13}e_c}{C_{11}} .
\]

Because \(\sigma_{yy}=\partial W/\partial e_n\) and \(\partial^2W/\partial e_n^2=C_{11}>0\), this is also the normal strain of least elastic energy.

**Limits.** In an isotropic solid \(C_{12}=C_{13}=\lambda\) and \(C_{11}=\lambda+2\mu\). Since \(\lambda/(\lambda+2\mu)=\nu/(1-\nu)\), the result becomes \(e_n=-\nu(e_a+e_c)/(1-\nu)\), the usual Poisson response. If instead the mismatches have opposite signs with \(C_{12}e_a=-C_{13}e_c\), the normal spacing does not change at all, although the film is stressed.

**Where symmetry would fail you.** With a threefold axis, \(\theta=120^\circ\), the product \(\chi\psi\) has phase \(360^\circ\) and is allowed. With suitable mirrors it gives one further constant, \(C_{14}\), and the surface conditions become

\[
C_{12}e_a+C_{11}e_n+C_{13}e_c-C_{14}g_{yz}=0,\qquad
C_{14}(e_a-e_n)+C_{44}g_{yz}=0 .
\]

These equations hold when the twofold axis, or the normal of a mirror plane, lies along \(x\). The film then shears, and the shear feeds back into \(e_n\). The shear is driven by \(e_a-e_n\), not by \(e_a-e_c\): it appears even for equal mismatches, and it vanishes when \(e_a=e_n\). If instead that axis lies along the film normal (the crystal turned by 30° about c), both shears vanish and the hexagonal formula holds. So a trigonal film can shear, depending on its orientation, but an m-plane wurtzite film cannot.

**The piezoelectric field.** The polar axis is c, so a field along the normal couples to the shear \(g_{yz}\) through \(e_{15}\):

\[
\sigma_{yz}=C_{44}g_{yz}-e_{15}E_y,\qquad D_y=e_{15}g_{yz}+\varepsilon E_y .
\]

With no free charge and no field outside, \(D_y=0\), so \(E_y=-e_{15}g_{yz}/\varepsilon\). Substituting,

\[
\sigma_{yz}=\left(C_{44}+\frac{e_{15}^2}{\varepsilon}\right)g_{yz}=0 ,
\]

which again gives \(g_{yz}=0\), and then \(E_y=0\). The normal strain is untouched. In a junction or near a charged surface, free or fixed charge can maintain a field \(E_y\). The film then shears by \(g_{yz}=e_{15}E_y/C_{44}\), but \(E_y\) does not enter \(\sigma_{yy}\), so the formula for \(e_n\) still holds.

A field \(E_c\) along c would matter. It adds \(-e_{31}E_c\) to \(\sigma_{yy}\), and so \(+e_{31}E_c/C_{11}\) to \(e_n\). The tangential field is continuous across the surface, however, so in a wide film with no applied field \(E_c=0\) away from the edges.

**A worked case.** Take rough values in the regime of a 5 nm InGaN layer with about ten percent indium on m-plane GaN:

- substrate: \(a_s=0.319\) nm, \(c_s=0.519\) nm;
- relaxed film: \(a_f=0.3225\) nm, \(c_f=0.524\) nm;
- \(C_{11},C_{12},C_{13},C_{33},C_{44}=370,140,105,380,100\) GPa.

The mismatch strains are \(e_a=-1.09\%\) and \(e_c=-0.95\%\), both compressive. Then

\[
e_n=\frac{140\times1.09\%+105\times0.95\%}{370}\approx0.41\%+0.27\%=0.68\% .
\]

The film expands along its normal, and the m-plane spacing \(a\sqrt3/2\) grows from 0.2793 to 0.2812 nm.

Exchanging \(C_{12}\) and \(C_{13}\) would give 0.67%. The difference is \((C_{12}-C_{13})(e_a-e_c)/C_{11}\), which is small here because the two mismatches are nearly equal. A measurement on this layer would therefore be a poor way to find out which constant belongs to which axis.

Putting \(e_n\) back into the stress–strain law gives the in-plane stresses:

\[
\sigma_a=C_{11}e_a+C_{12}e_n+C_{13}e_c
=\left(C_{11}-\frac{C_{12}^2}{C_{11}}\right)e_a+C_{13}\left(1-\frac{C_{12}}{C_{11}}\right)e_c ,
\]

\[
\sigma_c=C_{13}(e_a+e_n)+C_{33}e_c
=C_{13}\left(1-\frac{C_{12}}{C_{11}}\right)e_a+\left(C_{33}-\frac{C_{13}^2}{C_{11}}\right)e_c .
\]

The three moduli are 317, 65 and 350 GPa, and the stresses are \(-4.06\) and \(-4.05\) GPa. They nearly coincide because the larger modulus along c offsets the smaller mismatch there. Since \(\sigma_{yy}=0\), the stored energy is \((\sigma_ae_a+\sigma_ce_c)/2=41\) MJ/m³.

If I add \(C_{14}=30\) GPa and hold everything else fixed, the trigonal equations give \(e_n=0.73\%\) and a tensor shear \(e_{yz}=0.27\%\).

**Which elastic constants?** Wurtzite has four atoms per cell, and they shift relative to one another under strain. The constants must include that relaxation. I tested this on an ideal wurtzite crystal with bond length 1 and energy

\[
\sum_{\text{atoms}}\left[\sum_k(r_k^2-1)^2+0.15\sum_{k<l}\left(\mathbf r_k\cdot\mathbf r_l+\tfrac13\right)^2\right],
\]

where \(\mathbf r_k\) are the four bonds of an atom. Minimizing over the normal deformation and all atomic positions at small fixed in-plane strain gives \(\partial e_n/\partial e_a=-0.6751\) and \(\partial e_n/\partial e_c=-0.6285\). These agree with \(-C_{12}/C_{11}\) and \(-C_{13}/C_{11}\) from the relaxed second derivatives of the energy. Constants computed with the atoms clamped would give \(-0.287\) for the first. The numbers belong to this toy crystal, not to InGaN.

**How far to trust 0.68%.** The following are estimated relative changes of \(e_n\) for the example. They are sizes, not bounds or corrections to be added.

- *Stiffening under pressure:* the mean pressure is 2.7 GPa. If \(C_{11}\), \(C_{12}\) and \(C_{13}\) each rise by 4 GPa per GPa, an assumed rough rate, and the full pressure is used, \(e_n\) rises by about 6%. This overstates the effect of the assumed rate, because the moduli reach their final values only at the full strain: an energy with a cubic term \(\propto(e_a+e_n+e_c)^3\) giving the same rate raises \(e_n\) by about 3%. Hydrostatic rates do not fix the third-order constants for this strain state, so even the sign is not assured; the toy crystal above, at these strains, departs from its linear value by \(-1.5\%\).
- *Finite strain:* using \(e+e^2/2\) in the linear stress law changes \(e_n\) by about \(-0.9\%\), while using the logarithmic strain \(\ln(1+e)\) changes it by about \(+0.9\%\). Both the sign and the size depend on the strain measure: the linear law in \(e\) itself gives no change at all. Third-order elastic constants would be needed to settle the correction.
- *Temperature:* an assumed expansion difference of \(2\times10^{-7}\) per K over 700 K alters the mismatch by 0.014%, and \(e_n\) by about 1.4% of its value.
- *Field along c:* with \(e_{31}=-0.4\) and \(e_{33}=0.7\) C/m² and relative permittivity 10, setting \(D_c=0\) leaves the piezoelectric charge wholly uncompensated. The field is then 0.57 MV/cm and changes \(e_n\) by \(-0.9\%\). Spontaneous polarization is left out.
- *Miscut:* tilting the surface by 1° towards c changes the strain along the tilted surface normal by \(+0.03\%\), and the strain along m, which sets the m-plane spacing, by \(-0.08\%\).

Errors in the elastic constants come on top of these effects, and those in \(C_{11}\), \(C_{12}\) and \(C_{13}\) can add up. For example, an error of 10 GPa in \(C_{12}\), with the others fixed, shifts \(e_n\) by \(10\times1.09\%/370\approx0.03\%\) in absolute strain, or about 4% of its value.

**Beside a real layer.** The inputs are rounded values for this alloy regime, so I would quote \(e_n\approx0.7\%\) and no finer. The indium content matters more than a 10 GPa error in \(C_{12}\) alone: with lattice and elastic constants interpolated linearly between GaN and InN, an error of one percentage point in it shifts \(e_n\) by about 0.07% in absolute strain. A wide coherent layer buried under an unstrained cap obeys the same formula, because the normal traction is continuous and vanishes at the top. In thicker layers coherence may be lost. Consider an edge dislocation along c on an inclined prismatic plane, with Burgers vector \(b=a_f\) at 60° to the surface, so that its in-plane part is \(b/2\). Balancing the work done by the misfit stress against the line energy gives

\[
|\sigma_a|\,h\,\frac b2=\frac{K b^2}{4\pi}\left(\ln\frac hb+1\right),\qquad
K=\frac{C_{11}^2-C_{12}^2}{2C_{11}}=159\ \text{GPa},
\]

and hence \(h\approx9\) nm. The added 1 is an assumed core energy; values from 0 to 2 would give about 6 to 11 nm. Other slip systems are not considered. The 5 nm film lies below this estimate. It is an equilibrium balance with no barrier to nucleation or glide, so a real layer can stay coherent beyond it. If such slip removed the whole elastic a strain while \(e_c\) stayed fixed, the average elastic normal strain, which sets the lattice spacing, would fall to the c part alone, 0.27%. Even then \(\sigma_a=-0.62\) GPa would remain, through the coupling to \(e_c\); slip carried on until \(\sigma_a=0\) would give \(e_a=+0.20\%\) and \(e_n=0.20\%\). The slip itself also thickens the film, but that plastic strain does not change the lattice spacing. In a partly relaxed film, use the remaining elastic strains in the formula, not the full lattice mismatch. The numerical output below gives more digits. Its line "worst-case field along c" refers to uncompensated piezoelectric charge alone; it is not an upper bound, because spontaneous polarization, left out there, could make the field larger.

## Values computed for the example and the checks

```
substrate a, c: 0.3190, 0.5190 nm
relaxed film a, c: 0.3225, 0.5240 nm
C11, C12, C13, C33, C44: 370, 140, 105, 380, 100 GPa
mismatch strain e_a: -1.0853 %
mismatch strain e_c: -0.9542 %
a part of normal strain, -C12 e_a/C11: 0.4106 %
c part of normal strain, -C13 e_c/C11: 0.2708 %
normal strain e_n, formula: 0.6814 %
normal strain e_n, tensor solution: 0.6814 %
e_n with C12 and C13 exchanged (wrong): 0.6690 %
m-plane spacing a*sqrt(3)/2, relaxed: 0.27929 nm
m-plane spacing, strained: 0.28120 nm
volume strain e_a+e_n+e_c: -1.3580 %
reduced moduli aa, ac, cc: 317.03, 65.27, 350.20 GPa
in-plane stress along a: -4.063 GPa
in-plane stress along c: -4.050 GPa
elastic energy density: 41.37 MJ/m^3
energy per area of film: 0.2069 J/m^2
trigonal counterexample C14: 30 GPa
trigonal normal strain: 0.7255 %
trigonal tensor shear e_yz: 0.2716 %
atomic model, bending/stretching weight: 0.15 (no unit)
atomic model de_n/de_a, minimized: -0.675078 (no unit)
atomic model -C12/C11, Hessian: -0.675078 (no unit)
atomic model de_n/de_c, minimized: -0.628481 (no unit)
atomic model -C13/C11, Hessian: -0.628481 (no unit)
atomic model -C12/C11, clamped ions: -0.286822 (no unit)
piezo constants e31, e33, e15: -0.4, 0.7, -0.3 C/m^2
relative permittivity: 10 (no unit)
m-plane e_n with D_normal=0: 0.6814 %
c-plane normal strain, zero field: 0.5998 %
c-plane normal strain, D_normal=0: 0.5733 %
worst-case field along c: 0.569 MV/cm
relative change of e_n by that field: -0.90 %
relative change of e_n, finite strain: -0.85 %
mean pressure in film: 2.704 GPa
assumed dC/dP for C11, C12, C13: 4 (no unit)
relative change of e_n, stiffness under pressure: 5.66 %
expansion difference: 2.0e-07 1/K over 700 K
thermal mismatch strain: 0.0140 %
relative size of thermal change of e_n: 1.36 %
miscut towards c: 1.0 degree
relative change of e_n by miscut: 0.0300 %
tensor shear caused by miscut: 0.00679 %
film thickness: 5.0 nm; substrate: 300 um
strain fraction taken by substrate, 4 h_f/h_s: 0.0067 %
edge line modulus: 158.51 GPa
critical thickness, prismatic slip: 8.57 nm
```
